# Oxide core-level shift and broadening from a linear potential

An oxide film of thickness \(d\) lies on silicon that is grounded to the electron spectrometer. X-rays eject core electrons from all depths of the film, and those that leave without losing energy form the core-level line. If the film carries a field, atoms at different depths emit at different energies. The line is then displaced and broadened, and a band alignment read from it is in error.

Depth \(z\) runs inward from the outer surface, so the interface is at \(z=d\). The electrostatic potential is zero at the oxide side of the interface and \(V\) at the surface. There is no charge inside the oxide, so the potential is linear between these values. The elementary charge \(e\) is positive. Binding energies are measured from the substrate Fermi level, and shifts from the line that the same film would give with its whole thickness at the interface potential. SI formulas are used, with energies in eV and lengths in nm.

**(a) Find the energy shift of an emitter at depth \(z\) and the weight with which that depth enters the line.**

**Solution.** The potential is

\[
\phi(z)=V\left(1-\frac zd\right).
\]

An electron at depth \(z\) has electrostatic energy \(-e\phi(z)\). A positive potential lowers its level by \(e\phi\), and taking it to the substrate Fermi level costs \(e\phi\) more. With \(u=z/d\), the binding energy therefore shifts by

\[
\varepsilon(u)=eV(1-u).
\]

The potential traversed on the way out adds nothing further, because the total energy of an unscattered electron is conserved. A positive surface thus raises the binding energy.

An electron leaving at angle \(\theta\) from the normal travels \(z/\cos\theta\) in the oxide. With attenuation length \(\lambda\) and straight paths, it survives with probability

\[
e^{-z/(\lambda\cos\theta)}=e^{-z/L},\qquad L=\lambda\cos\theta .
\]

The emitters are taken as uniformly distributed and uniformly illuminated. Let \(x=d/L\), so that \(z/L=xu\). Since \(\int_0^1e^{-xu}du=(1-e^{-x})/x\), the normalized weight is

\[
p(u)=\frac{x\,e^{-xu}}{1-e^{-x}},\qquad 0<u<1 .
\]

**(b) Find the mean and the variance of the shift. Find also its third central moment, which measures the asymmetry.**

**Solution.** All three follow from one generating function. Define

\[
g(x)=\int_0^1e^{-xu}du=\frac{1-e^{-x}}x .
\]

Then

\[
\langle e^{tu}\rangle=\frac1{g(x)}\int_0^1e^{-(x-t)u}du=\frac{g(x-t)}{g(x)} .
\]

The derivatives of \(\ln\langle e^{tu}\rangle\) at \(t=0\) are the cumulants of \(u\). The first three are the mean, the variance and the third central moment. Each derivative with respect to \(t\) is minus a derivative with respect to \(x\), so

\[
\kappa_n=(-1)^n\frac{d^n\ln g}{dx^n}.
\]

From \(\ln g=\ln(1-e^{-x})-\ln x\),

\[
(\ln g)'=\frac{e^{-x}}{1-e^{-x}}-\frac1x=\frac1{e^x-1}-\frac1x ,
\]

and hence \(\langle u\rangle=1/x-1/(e^x-1)\). The mean shift is \(eV(1-\langle u\rangle)\). Because \(1+1/(e^x-1)=1/(1-e^{-x})\),

\[
\boxed{\langle\varepsilon\rangle=eV\,m(x),\qquad m=\frac1{1-e^{-x}}-\frac1x .}
\]

One more derivative gives the variance of \(u\):

\[
v=(\ln g)''=\frac1{x^2}-\frac{e^x}{(e^x-1)^2}.
\]

Since \(e^x-1=2e^{x/2}\sinh(x/2)\), the last fraction is \(1/[4\sinh^2(x/2)]\). The energy is \(eV\) times \(1-u\), so its variance is

\[
\boxed{\sigma^2=(eV)^2v(x),\qquad v=\frac1{x^2}-\frac1{4\sinh^2(x/2)} .}
\]

The third cumulant of \(u\) is \(k=-dv/dx\):

\[
k=\frac2{x^3}-\frac{\cosh(x/2)}{4\sinh^3(x/2)} .
\]

The energy falls as \(u\) rises, so the third central moment of the shift is \(-(eV)^3k\). Reversing \(V\) reverses the mean and the asymmetry but leaves the broadening unchanged.

**(c) Examine thin and thick films, and find how an error in the attenuation length changes the mean.**

**Solution.** For small \(x\), write \(1-e^{-x}=2e^{-x/2}\sinh(x/2)\). Then

\[
\ln g=-\frac x2+\ln\frac{\sinh(x/2)}{x/2}.
\]

With \(y=x/2\), \(\sinh y/y=1+y^2/6+y^4/120+\dots\). Its logarithm is \(y^2/6+y^4(1/120-1/72)+\dots=y^2/6-y^4/180+\dots\), and so

\[
\ln g=-\frac x2+\frac{x^2}{24}-\frac{x^4}{2880}+\dots
\]

Using \(m=1+(\ln g)'\) and \(v=(\ln g)''\),

\[
m=\frac12+\frac x{12}+\dots,\qquad v=\frac1{12}-\frac{x^2}{240}+\dots
\]

A very thin film is sampled evenly. Its mean shift is half the potential drop, and its standard deviation is that of a uniform distribution, \(e|V|/\sqrt{12}\). Attenuation first moves the mean toward the surface value.

For large \(x\) the exponentially small terms drop out, leaving \(m\to1-1/x\) and \(v\to1/x^2\). With the field magnitude \(F=|V|/d\),

\[
\langle\varepsilon\rangle\to eV\left(1-\frac Ld\right),\qquad \sigma\to eFL .
\]

The line then comes from a surface layer of depth about \(L\), and its broadening is the potential change across that layer. At fixed field, further thickness no longer broadens the line, although the mean shift keeps growing with \(V\).

The two factors are related. Since \(m=1+(\ln g)'\), differentiation gives \(dm/dx=v\). A small relative error \(\delta L/L\) changes \(x\) by \(-x\,\delta L/L\), and therefore

\[
\delta\langle\varepsilon\rangle=-eV\,x\,v\,\frac{\delta L}{L}.
\]

A longer attenuation length gives more weight to the interface, where the shift is zero.

**(d) Include the intrinsic line shape. When do the moments add, and where is the peak for a Gaussian intrinsic line?**

**Solution.** Let \(f\) be the intrinsic line, the same at every depth and centred at zero. The observed line is

\[
I(E)=\int P(\varepsilon)f(E-\varepsilon)\,d\varepsilon ,
\]

where \(P\) is the distribution of shifts. This describes \(E\) as the sum of two independent quantities, so means add, and variances add if both are finite. For a Gaussian \(f\) of standard deviation \(\gamma\), the total standard deviation is

\[
s=\sqrt{\gamma^2+(eV)^2v}.
\]

The observed line is not Gaussian, so the full width at half maximum (FWHM) \(2\sqrt{2\ln2}\,s\) is an estimate. A Lorentzian has no finite variance, and its width needs the separate treatment of part (e).

The peak generally differs from the mean. To find it, set \(w=eV\) and \(q=x/w\). From \(u=1-\varepsilon/w\) the weight \(e^{-xu}\) becomes \(e^{-x}e^{q\varepsilon}\). For \(V>0\), normalization on \(0<\varepsilon<w\) gives

\[
P(\varepsilon)=C e^{q\varepsilon},\qquad C=\frac q{e^x-1}.
\]

Let \(G(y)=e^{-y^2/2\gamma^2}\), a Gaussian of unit height. Completing the square,

\[
q\varepsilon-\frac{(E-\varepsilon)^2}{2\gamma^2}
=qE+\frac{q^2\gamma^2}2-\frac{(\varepsilon-E-q\gamma^2)^2}{2\gamma^2}.
\]

Integration over \(\varepsilon\) gives, with \(\Phi\) the standard normal distribution function,

\[
I(E)=C\gamma\sqrt{2\pi}\;e^{qE+q^2\gamma^2/2}
\left[\Phi\!\left(\frac{w-E}\gamma-q\gamma\right)-\Phi\!\left(-\frac E\gamma-q\gamma\right)\right].
\]

For \(V<0\) both \(q\) and the bracket change sign, and the formula still holds.

For the peak, use \(\partial_EG(E-\varepsilon)=-\partial_\varepsilon G(E-\varepsilon)\) and integrate by parts:

\[
I'(E)=-C\left[e^xG(E-w)-G(E)\right]+qI(E).
\]

Setting this to zero and dividing by \(C\) gives the peak condition

\[
(e^x-1)\,I(E)=e^xG(E-w)-G(E).
\]

**(e) Find the peak and the width when the potential drop is small against the intrinsic width, for Gaussian and Lorentzian lines.**

**Solution.** Measure energy from the mean, \(y=E-wm\), and expand \(f\) in the small deviation of the shift from its mean. The first-order term averages to zero. The second and third central moments are \(\sigma^2=w^2v\) and \(-w^3k\), so

\[
I=f(y)+\frac{\sigma^2}2f''(y)+\frac{w^3k}6f'''(y)+\dots
\]

For a smooth symmetric \(f\) with its maximum at zero, the condition \(I'=0\) is, to leading order, \(f''(0)y+w^3k f''''(0)/6=0\). Hence

\[
y_{\rm peak}=-\frac{w^3k}6\,\frac{f''''(0)}{f''(0)} .
\]

For the Gaussian, \(f''(0)=-1/\gamma^2\) and \(f''''(0)=3/\gamma^4\), which gives \(y_{\rm peak}=w^3k/(2\gamma^2)\). Replacing \(\gamma^2\) by \(s^2\) changes only higher orders. For a Lorentzian \(f=1/(1+y^2/\Gamma^2)\) of half width \(\Gamma\), the expansion \(1-y^2/\Gamma^2+y^4/\Gamma^4\) gives \(f''(0)=-2/\Gamma^2\) and \(f''''(0)=24/\Gamma^4\). Then \(y_{\rm peak}=2w^3k/\Gamma^2\).

For the width, let \(f(h)=f(0)/2\). The third-order term moves both half-height points in the same direction, so to second order it may be left out. If the half width grows by \(\delta h\), equating the new intensity to half the new maximum gives

\[
f'(h)\,\delta h+\frac{\sigma^2}2f''(h)=\frac{\sigma^2}4f''(0).
\]

The Lorentzian has \(h=\Gamma\), \(f'(\Gamma)=-1/(2\Gamma)\) and \(f''(\Gamma)=1/(2\Gamma^2)\). Thus

\[
\delta h=-2\Gamma\sigma^2\left(-\frac1{2\Gamma^2}-\frac1{4\Gamma^2}\right)=\frac{3\sigma^2}{2\Gamma},
\]

and the FWHM increases by \(3(eV)^2v/\Gamma\). The broadening is finite although the variance of the line is not. For the Gaussian, \(f'(h)=-h/(2\gamma^2)\) and \(f''(h)=(h^2/\gamma^2-1)/(2\gamma^2)\) give \(\delta h=h\sigma^2/(2\gamma^2)\), the first term of \(h\sqrt{1+\sigma^2/\gamma^2}\), in agreement with the rule for adding variances.

**(f) Evaluate the O 1s line of a 4.0 nm SiO\(_2\) film on Si whose surface is charged to +1.0 V, at emission angles 0° and 60°. Take \(\lambda=2.8\) nm and a Gaussian intrinsic FWHM of 1.20 eV.**

**Solution.** The field is \(1.0\ \mathrm V/4.0\ \mathrm{nm}=2.5\) MV/cm. With relative permittivity 3.9, the corresponding surface charge is 0.86 uC/cm\(^2\). The intrinsic standard deviation is \(1.20/2.355=0.510\) eV.

At 0°, \(L=2.8\) nm and \(x=4.0/2.8=1.429\), so \(m=0.615\) and \(v=0.0755\). The mean shift is 0.615 eV and the added standard deviation is \(\sqrt{0.0755}=0.275\) eV. The total is

\[
s=\sqrt{0.510^2+0.275^2}=0.579\ \mathrm{eV},
\]

which gives an estimated FWHM of 1.363 eV. The full line has 1.376 eV.

At 60°, \(L=1.4\) nm and \(x=2.857\), so \(m=0.711\) and \(v=0.0579\). The mean shift rises to 0.711 eV and the added standard deviation falls to 0.241 eV. The estimated FWHM is 1.327 eV and that of the full line 1.324 eV. The more surface-sensitive geometry gives a larger shift and a narrower line, because it samples a smaller part of the potential drop, and that part lies nearer the surface.

The peaks lie at 0.636 and 0.735 eV, above the means by 0.021 and 0.024 eV. The leading-order formula of part (e) gives 0.635 and 0.736 eV with \(\gamma^2\) in the denominator, and 0.630 and 0.732 eV with \(s^2\) in its place. Both forms recover the direction of the offset. They differ because higher orders matter here: \(eV/\gamma=1.0/0.51\approx2\) is not small.

Suppose a valence-band offset is found from the separation of the oxide and silicon core lines, using fixed core-to-valence separations for the two materials. A deeper oxide line then means a larger apparent offset, here by 0.62 eV at 0° if the centroid is used. With \(V\), \(d\) and \(\lambda\) unchanged between the angles, the difference of the mean shifts, 0.096 eV, measures \(V\) within this model. If \(L\) is taken 10% longer, the predicted means fall by 0.0099 and 0.0155 eV. The predicted difference falls by about 6%, and the inferred \(V\) rises by about as much.

**(g) Estimate the main effects left out, and decide which results they endanger.**

**Solution.** *Breakdown and tunnelling.* The field is a quarter of a rough breakdown field of 10 MV/cm. Electrons from silicon can nevertheless tunnel to the positive surface. For a barrier \(B=3.1\) eV and tunnelling mass \(m_t=0.4\) electron masses, the WKB exponent is

\[
S=\frac2\hbar\int_0^d\!\sqrt{2m_t(B-eFs)}\,ds
=\frac{4\sqrt{2m_t}}{3\hbar eF}\left[B^{3/2}-(B-eV)^{3/2}\right]=41.7,
\]

where \(s\) is here the distance from the interface. A round attempt rate of \(10^{13}\) s\(^{-1}\) gives a charge lifetime \(e^S/10^{13}\ \mathrm{s^{-1}}\approx1.3\times10^5\) s, if empty surface states are available. The attempt rate is uncertain by at least a factor of ten, and the mass matters more, since \(S\propto\sqrt{m_t}\): masses of 0.3 and 0.5 give \(S=36.1\) and 46.7, or lifetimes of about \(5\times10^2\) and \(2\times10^7\) s. The estimate therefore spans minutes to months. At fixed \(V\), \(S\) is proportional to \(d\). A 2 nm film would have \(S\approx21\) and a lifetime far below a second, so its 1 V would need continuous charging.

*Potential drop in silicon.* Without interface charge, the silicon field at the interface is \(F_s=2.5\times3.9/11.7=0.83\) MV/cm. Let \(\psi(r)\) be the potential drop at distance \(r\) into the silicon. For nondegenerate accumulated electrons, of density \(n=n_se^{-e\psi/k_BT}\), Poisson's equation with a field vanishing deep inside gives \((d\psi/dr)^2=2k_BTn/\epsilon_s\), where \(\epsilon_s\) is the permittivity of silicon. Its solution is

\[
\psi=\frac{2k_BT}{e}\ln\left(1+\frac ra\right),\qquad a=\frac{2k_BT}{eF_s}=0.62\ \mathrm{nm}
\]

at 300 K. Averaged with an attenuation length of 3.0 nm, this lowers the silicon reference line by 0.076 eV at 0° and 0.053 eV at 60°, and enlarges the oxide–silicon separation by as much. The angular difference of that separation is then about 0.073 eV instead of 0.096 eV. However, \(n_s=8.7\times10^{19}\) cm\(^{-3}\) exceeds the effective density of states, \(2.8\times10^{19}\) cm\(^{-3}\). Degenerate electrons exert more pressure per particle, so fewer of them balance a given field and the field decays more slowly. The nondegenerate drop is therefore too small within semiclassical electrostatics. Since the field nowhere exceeds \(F_s\), the upper bounds are 0.25 and 0.125 eV.

*Core-hole screening.* Silicon polarizes toward the hole and lowers the binding energy near the interface; the weaker polarization of vacuum raises it near the surface. A single image at distance \(r\) from a plane gives

\[
W=\frac{e^2}{16\pi\epsilon_0\epsilon_f r}\,\frac{\epsilon_f-\epsilon_2}{\epsilon_f+\epsilon_2},
\]

with fast oxide permittivity \(\epsilon_f=2.1\) and \(\epsilon_2=11.7\) for silicon or 1 for vacuum. With distances cut off at 0.3 nm, the mean changes by −0.002 eV at 0° and +0.038 eV at 60°. The small value at 0° is a near cancellation of the two images. The angular difference grows from 0.096 to 0.136 eV, and reading all of it as field would give \(V\approx1.4\) V instead of 1.0 V.

Screening also raises the depth-related standard deviation from 0.275 to 0.394 eV at 0°, and from 0.241 to 0.343 eV at 60°. Both energies decrease or stay level with depth, so their covariance adds to the variance. For a negative surface it subtracts, and at \(V=-1.0\) V the 0° value falls to 0.16 eV: with screening, the broadening depends on the sign of \(V\). These figures depend on the cutoff: values from 0.5 to 0.15 nm give an apparent \(V\) from 1.3 to 1.6 V. They also omit repeated images, which lower both means by about 0.02 eV and leave their difference almost unchanged. An uncharged reference film with the same screening removes the image term from the mean shift, but not from the width.

*Smaller effects.* A positive charge of \(10^{12}\) cm\(^{-2}\) spread through the oxide, with \(V\) held fixed, bows the potential by at most 0.023 V and moves the mean by about 0.015 eV. This is small only because that charge is a fifth of the surface charge, \(5.4\times10^{12}\) cm\(^{-2}\). If instead all the charge that produces the 1.0 V is spread uniformly through the film (\(1.1\times10^{13}\) cm\(^{-2}\)), the potential is \(V(1-u^2)\) and the mean shift is \(eV[1-v-(1-m)^2]\), which is 0.78 eV at 0° and 0.86 eV at 60°. If the attenuation length varies as kinetic energy to the power 0.75, near 950 eV it changes by a fraction \(8\times10^{-4}\) for a 1 eV shift.

*The real case.* The thickness, attenuation length and line width are round values in the regime of laboratory X-ray photoemission from thin thermal oxides. The 1 V surface potential is a chosen case, since charging depends on the X-ray flux and on any neutralizing electrons. Real films can break the assumption of a steady potential: a drift of 0.1 V moves the 0° mean by 0.06 eV. Elastic scattering breaks the straight-path assumption; if it amounts to a 10% change of \(L\), the mean moves by 0.01 to 0.02 eV. If only the 60° path is affected, the same change alters the angular difference by 16% if \(L\) is longer and by 19% if it is shorter. For this example the field-induced mean shift is thus fairly robust as long as the charge sits at the surface and is not trapped inside the film, while a potential inferred from angular differences or line width needs the screening contribution as well. The angular method also needs the silicon drop, if the silicon line is the reference, and a reliable \(L\) at each angle. The values used here are collected in the numerical output below.

## Numbers as computed

```
oxide thickness 4.0 nm, surface potential 1.0 V
attenuation length: oxide 2.8 nm, Si 3.0 nm
intrinsic Gaussian FWHM 1.20 eV, s.d. 0.5096 eV
permittivity: oxide 3.9, Si 11.7, oxide fast 2.1
oxide field 2.50 MV/cm, surface charge 0.863 uC/cm2
--- emission angle 0 deg: L 2.80 nm, x 1.4286
m 0.6152, v 0.07547, k 0.01017
mean shift 0.6152 eV, added s.d. 0.2747 eV
total s.d. 0.5789 eV, estimated FWHM 1.3633 eV
exact peak 0.6363 eV, small-drop estimate 0.6304 eV
depth-averaged line: peak 0.6363 eV, FWHM 1.3764 eV
Si drop seen by Si line 0.076 eV, upper bound 0.250 eV
image mean shift -0.0022 eV, s.d. field+image 0.3939 eV
oxide-charge mean shift 0.0150 eV
L longer by 10%: mean changes -0.0099 eV, linear -0.0108 eV
--- emission angle 60 deg: L 1.40 nm, x 2.8571
m 0.7109, v 0.05786, k 0.01323
mean shift 0.7109 eV, added s.d. 0.2405 eV
total s.d. 0.5635 eV, estimated FWHM 1.3270 eV
exact peak 0.7353 eV, small-drop estimate 0.7318 eV
depth-averaged line: peak 0.7353 eV, FWHM 1.3243 eV
Si drop seen by Si line 0.053 eV, upper bound 0.125 eV
image mean shift +0.0381 eV, s.d. field+image 0.3431 eV
oxide-charge mean shift 0.0137 eV
L longer by 10%: mean changes -0.0155 eV, linear -0.0165 eV
--- mean shift, 60 deg minus 0 deg: 0.0957 eV
rough breakdown field 10 MV/cm, field fraction 0.25
barrier 3.1 eV, tunnel mass 0.4 m_e, attempt rate 1e+13 1/s
WKB exponent 41.73, surface-charge lifetime 1.3e+05 s
Si interface field 0.833 MV/cm, temperature 300 K
accumulation length a 0.620 nm, DOS mass 1.08 m_e
Si electron density 8.68e+19 cm^-3, N_c 2.82e+19 cm^-3
image cutoff 0.3 nm
oxide charge 1e+12 cm^-2, largest potential bow 0.0232 V
kinetic energy 950 eV, attenuation exponent 0.75
relative change of L across the line 7.9e-04
```
